# Excited-State CASSCF by Gradient-Norm Minimization, and Its Spurious Minima

An excited-state CASSCF optimization has stopped. The objective no longer falls, but the energy gradient is not zero. One can iterate further, change the settings and restart, or accept that the solution sought does not exist at this geometry. The choice depends on what kind of point the optimizer has found.

The objective considered here is

$$L=\mu(\omega-E)^2+(1-\mu)|g|^2,\qquad 0\le\mu<1,$$

where $E$ is the CASSCF energy, $g$ its gradient in the orbital and configuration parameters, and $\omega$ a guess for the energy of the wanted state. An excited solution is usually a saddle point of $E$, so minimizing $E$ would leave it. The term $|g|^2$ vanishes at every stationary point, and the energy term steers the search among them.

## A CASSCF problem with two angles

Take two electrons on a chain of three sites with hopping amplitude $-1$, which sets the energy unit $t$. The central site has energy $\epsilon$, the outer sites have energy zero, and two electrons on the same site repel by $U=8$. All energies, gradients and Hessians below are in units of $t$; angles are differentiated in radians and quoted in degrees.

The active orbitals are one even and one odd under reflection:

$$g_a=\cos a\,\frac{\chi_1+\chi_3}{\sqrt2}+\sin a\,\chi_2,\qquad u=\frac{\chi_1-\chi_3}{\sqrt2}.$$

The even singlet CAS(2,2) state is $\cos\phi\,|g_ag_a\rangle+\sin\phi\,|uu\rangle$. The angle $a$ mixes the even active orbital with the even virtual one, and $\phi$ sets the CI coefficients. Any other rotation changes the state by an odd function, which an even Hamiltonian cannot couple to an even state, so its gradient vanishes. The two angles are therefore complete within this sector. All searches below keep the reflection symmetry, and "minimum" means a minimum under that restriction. Odd displacements have no gradient here, but they do have curvature. If they are allowed, with their natural rotation angles as coordinates, the spurious minima found below at $\epsilon=2$ and $\epsilon=3$ become saddles of $L$. This depends on how the gradient is defined away from $g=0$. If it is measured in the frame of the current orbitals and CI vector, the point at $E=6.038$ stays a minimum, while the point at $E=5.436$ and the ghost at $\epsilon=3$ still become saddles.

The matrix element of the hopping between $(\chi_1+\chi_3)/\sqrt2$ and $\chi_2$ is $-2/\sqrt2=-\sqrt2$. One electron in $g_a$ thus has energy $\epsilon\sin^2a-\sqrt2\sin2a$, and one in $u$ has energy zero. The repulsion in $|g_ag_a\rangle$ is $U$ times the sum of fourth powers of the site amplitudes, $U(\tfrac12\cos^4a+\sin^4a)$; in $|uu\rangle$ it is $U/2$. The two configurations are coupled by the sum of products of squared amplitudes,

$$K=U\cdot2\cdot\frac{\cos^2a}{2}\cdot\frac12=\frac U2\cos^2a.$$

With $D$ the energy of $|g_ag_a\rangle$ minus that of $|uu\rangle$,

$$D=2\epsilon\sin^2a-2\sqrt2\sin2a+U\left(\tfrac12\cos^4a+\sin^4a-\tfrac12\right),$$

$$E=\frac U2+D\cos^2\phi+K\sin2\phi.$$

A prime denotes $d/da$. The gradient components are

$$E_a=D'\cos^2\phi+K'\sin2\phi,\qquad E_\phi=-D\sin2\phi+2K\cos2\phi.$$

Setting $E_\phi=0$ gives $\tan2\phi=2K/D$, which has two solutions for $\phi$ and hence two energy branches:

$$E_\pm(a)=\frac U2+\frac D2\pm R,\qquad R=\sqrt{\frac{D^2}{4}+K^2}.$$

Because $E_\phi=0$ along a branch, its slope equals $E_a$. Every CASSCF solution is a zero of one of these slopes. Locating sign changes on a fine grid in $a$ and refining each root gives, for $\epsilon=2$:

| | $a$ | $\phi$ | $E$ | eigenvalues of $H$ |
|---|---|---|---|---|
| A | 23.2° | 144.7° | −0.773 | 10.35, 22.77 |
| B | 90.0° | 90.0° | 4.000 | 0, 16.00 |
| C | 49.7° | 53.7° | 5.226 | −9.84, 15.01 |
| D | 148.6° | 34.2° | 8.293 | −15.14, 6.92 |
| E | 163.7° | 40.1° | 8.382 | −17.06, −6.10 |
| F | 98.1° | 0.5° | 12.398 | −38.86, −16.57 |

A and B lie on the lower branch, the others on the upper.

Solution B can be followed by hand. It is pure $|uu\rangle$, so the even active orbital is empty and rotating it costs nothing: $E_{aa}=0$. The mixed derivative $E_{a\phi}=-D'\sin2\phi+2K'\cos2\phi$ also vanishes, because $\sin2\phi=0$ and $K'=-\tfrac U2\sin2a=0$ at this point. At $a=90^\circ$, $D=2\epsilon+U/2=8$, hence $E_{\phi\phi}=-2D\cos180^\circ=16$. With $a=90^\circ+y$, $K\simeq4y^2$ and the lower branch is $E_-\simeq4-K^2/D\simeq4-2y^4$. B is a genuine but degenerate stationary point.

Full CI in the same sector has energies −0.861, 2.171, 8.281 and 12.408. D and F each lie within about 0.01 of one of these, but C lies far from all four. A vanishing gradient certifies a CASSCF solution; it does not certify that the solution represents a physical state. C is used next because its energy is well separated from the others, which makes the optimization easy to analyze.

## One coordinate by hand

Near a solution with energy $E_*$, keep one coordinate $y$ with curvature $h>0$, so that $E=E_*+\tfrac12hy^2$ and $g=hy$. Let $\delta=\omega-E_*$ be the error of the guess. Then

$$L=\mu\left(\delta-\tfrac12hy^2\right)^2+(1-\mu)h^2y^2,$$

$$\frac{dL}{dy}=2hy\left[(1-\mu)h-\mu\left(\delta-\tfrac12hy^2\right)\right].$$

The derivative vanishes at $y=0$, the solution wanted. It also vanishes where the bracket does. With $m=\mu/(1-\mu)$ this means

$$\omega-E=\frac hm,\qquad y^2=\frac2h\left(\delta-\frac hm\right),$$

which is real and nonzero if $m\delta>h$. Near $y=0$ the quadratic part of $L$ is $(1-\mu)h(h-m\delta)y^2$, so at the same threshold the true solution turns from a minimum into a maximum. The optimizer then gains more by approaching $\omega$ than it loses by accepting a gradient. Solving $m\delta=h$ for $\mu$ gives

$$\mu_c=\frac{h}{h+\delta}.$$

## The general statement

Let $H_{ij}$ and $T_{ijk}$ be the second and third derivatives of $E$ in any fixed set of non-redundant coordinates. Differentiating $L$ once,

$$\nabla L=2\left[(1-\mu)H-\mu(\omega-E)\right]g.$$

Define $\kappa=m(\omega-E)$. A stationary point of $L$ has either $g=0$, or

$$g\ne0,\qquad Hg=\kappa g.$$

The second kind is spurious. To see which points are minima, differentiate again. The derivative of $Hg$ is $H^2+T\cdot g$, with $(T\cdot g)_{ij}=\sum_kT_{ijk}g_k$; the derivative of $-(\omega-E)g$ is $gg^T-(\omega-E)H$. Therefore

$$\tfrac12\nabla\nabla L=(1-\mu)(H^2+T\cdot g)-\mu(\omega-E)H+\mu gg^T.$$

**At a true solution** $g=0$, and each eigenvalue $h$ of $H$ contributes $(1-\mu)h(h-\kappa)$. The solution is a strict minimum of $L$ if no $h$ lies between zero and $\kappa$, ends included. It is not a minimum if some $h$ lies strictly between. At $\mu=0$ the contribution is $h^2$, so every nondegenerate solution is a minimum, whatever its saddle order. If an $h$ equals zero or $\kappa$, higher derivatives decide.

For $\delta>0$ the threshold $\mu_c$ uses the smallest positive eigenvalue. For $\delta<0$ it uses the negative eigenvalue nearest zero, with $|h|$ and $|\delta|$ in the formula.

**At a spurious minimum**, divide $\tfrac12\nabla\nabla L$ by $1-\mu$ and project it on the unit vector $\hat g=g/|g|$. Since $H\hat g=\kappa\hat g$, the term $H^2$ gives $\kappa^2$ and the energy term gives $-\kappa^2$. What remains must not be negative; dividing it by $|g|$ gives

$$T(\hat g,\hat g,\hat g)+m|g|\ge0.$$

This is necessary, not sufficient. At $\mu=0$, where $H\hat g=0$, it says that $E$ has zero curvature and a nonnegative third derivative along its own gradient. With a positive third derivative this is an inflection where the slope is locally least.

## Impostors caused by the energy term

Return to solution C and place $\omega$ too high by $\delta=1$. The positive eigenvalue is 15.008, so $\mu_c=15.008/16.008=0.9375$. Exceed it by taking $m=1.5\times15.008=22.51$, or $\mu=0.9575$, and start 0.01 radian from C in either direction along the eigenvector of the positive eigenvalue.

C is no longer a minimum, and both starts have $L<\mu\delta^2$, its value at C. Descent cannot raise $L$, so $\mu(\omega-E)^2\le L<\mu\delta^2$ throughout. The energy remains strictly between 5.226 and 7.226. No solution in the table lies inside that window, so the limit must have $g\ne0$.

Quasi-Newton (BFGS) minimization finds two such limits:

- $E=6.038$ with $|g|=3.49$. Here $\omega-E=0.1882$ and $\kappa=22.51\times0.1882=4.24$.
- $E=5.436$ with $|g|=2.68$. Here $\omega-E=0.790$ and $\kappa=17.79$.

The one-coordinate model would give $\omega-E=\delta/1.5=0.67$ for both. The actual values differ because the energy surface is not quadratic over these distances.

Setting $\mu=0$ and continuing removes both impostors. With BFGS the second relaxes to C, but the first goes to B at $E=4.000$. The long steps of the optimizer cause that jump: steepest descent in small steps leads from both impostors back to C. Lowering $\mu$ restores a zero gradient in this example, but which solution is reached can depend on the step control.

## Ghosts left by vanished solutions

Now raise $\epsilon$. Solutions D and E approach each other and merge. Solving $g=0$ together with $\det H=0$ places this fold at $\epsilon_c=2.4904$, $a=157.26^\circ$, $\phi=37.46^\circ$ and $E=8.440$.

Let $v$ be the unit null vector of $H$ at the fold, $y$ the displacement along it, and $\eta=\epsilon-\epsilon_c$. To leading order the gradient along $v$ is

$$g_v=s\eta+\beta y^2,\qquad s=v\cdot\frac{\partial g}{\partial\epsilon}.$$

If $s\eta/\beta<0$, there are two solutions, $y=\pm\sqrt{-s\eta/\beta}$. If $s\eta/\beta>0$, there are none. On that side $g_v^2$ has curvature $4s\beta\eta>0$ at $y=0$, which makes $y=0$ a minimum with gradient $s\eta$. The pair has gone, and a ghost remains.

The other coordinates do not change this to first order. A displacement $z$ orthogonal to $v$ adds $Hz$ to the gradient. Since $H$ is invertible on that subspace, $z$ can cancel every component of $\eta\,\partial g/\partial\epsilon$ except the one along $v$. The displacements are of order $\eta$, so the remaining terms are of order $\eta^2$:

$$|g|_{\text{ghost}}=|s|\,|\eta|+O(\eta^2).$$

This requires a single zero eigenvalue, $s\ne0$ and $\beta\ne0$.

The coefficient can be worked out from the fold angles. There $D'=-4.371$ and $K'=-\tfrac U2\sin2a=2.852$, while $\sin2\phi=0.9656$ and $\cos2\phi=0.2602$. Hence

$$E_{a\phi}=-D'\sin2\phi+2K'\cos2\phi=4.220+1.484=5.704.$$

On the upper branch $\cos2\phi=D/(2R)$ and $\sin2\phi=K/R$, so

$$E_{\phi\phi}=-2D\cos2\phi-4K\sin2\phi=-4R=-14.09.$$

The condition $E_{a\phi}v_a+E_{\phi\phi}v_\phi=0$ gives $v_\phi/v_a=0.405$, or $v=(0.927,0.375)$ after normalization. The energy contains $\epsilon$ through $2\epsilon\sin^2a\cos^2\phi$, so

$$\frac{\partial g}{\partial\epsilon}=\left(2\sin2a\cos^2\phi,\,-2\sin^2a\sin2\phi\right)=(-0.899,-0.289).$$

The product is $s=-0.833-0.108=-0.941$. Minimizing $|g|^2$ at $\eta=0.01$, 0.02 and 0.04 gives $|g|/\eta=0.9406$, 0.9399 and 0.9385, which approach $|s|=0.9412$ as $\eta$ decreases.

At $\epsilon=3$ the first-order estimate is $0.941\times0.510=0.480$. The computed ghost has $|g|=0.462$, about 4% below that estimate, at $E=8.523$. Its Hessian eigenvalues are −16.95 and zero to rounding, and the third derivative along $\hat g$ is 44.3, positive as required.

This ghost is easy to reach. Of 144 starts on a uniform grid over both angles, BFGS minimization with $\mu=0$ took 112 to true solutions and 32 to the ghost. The energies of the true symmetric solutions at $\epsilon=3$ are −0.600, 4.000, 5.628 and 14.361; none is near 8.5. This holds only under the imposed symmetry. The even full-CI state lies at 8.344, and with odd displacements allowed there are broken-symmetry solutions between 8.197 and 8.425. With the gradient measured in the current frame, a small odd displacement from the ghost relaxes at $\mu=0$ to the solution at 8.425.

A ghost also depends on the coordinates. If the orbital coordinate is replaced by $\sqrt2\,a$, its gradient component is divided by $\sqrt2$ and contributes half as much to $|g|^2$. The ghost moves from $a=158.67^\circ$ to $158.76^\circ$. A true solution cannot move, because $g=0$ holds in all regular coordinates.

## Restarting, and deciding when to stop

At a ghost of the $\mu=0$ objective, $Hg=0$. Turning on the energy term therefore gives

$$\nabla L=-2\mu(\omega-E)g,$$

which is nonzero unless $\omega=E$. The point is dislodged, but it may settle at a shifted ghost nearby. From the ghost at $\epsilon=3$, with $\omega=5.6$ and each run then relaxed at $\mu=0$, the outcomes with BFGS are:

- $\mu=0.1$ and 0.3: the ghost shifts to $E=8.520$ and 8.510, then returns to 8.523.
- $\mu=0.5$, 0.7 and 0.8: the run reaches the true solution at 5.628.
- $\mu=0.9$: the run reaches the degenerate solution at 4.000, although 5.628 is closer to $\omega$.

These outcomes depend on the step lengths as well as on $\mu$. Steepest descent in small steps stays at a shifted ghost for $\mu=0.5$ and 0.7 too, and returns to the original ghost at $\mu=0$; for $\mu=0.8$ and 0.9 it reaches 5.628. A long step can therefore help, by leaving the ghost's basin, or harm, by landing in the basin of an unintended solution. The successful restarts do not recover D or E, which no longer exist; they find other solutions.

These results give a procedure for a larger calculation:

1. Minimize $L$ with a moderate $\mu$, then reduce $\mu$ to zero. The product $Hg$ needed for $\nabla L$ can be formed without storing $H$, for instance from gradients at $x\pm\tau g$: $Hg\simeq[g(x+\tau g)-g(x-\tau g)]/(2\tau)$ for small $\tau$.
2. Test $|g|$ itself. If it vanishes, compare the energy and the character of the state with those intended.
3. If $|g|$ stays finite while $|Hg|/|g|$ tends to zero, the optimizer has converged to a spurious point. Continuing the same descent will not help. A small displacement, including one that breaks any imposed symmetry, shows whether the point is a minimum or only a saddle of $|g|^2$ that the search can leave.
4. Restart with several values of $\mu$ and $\omega$, and relax each run at $\mu=0$.
5. If the ghost persists, follow it along the geometry. A gradient that falls linearly to zero, with a pair of solutions beyond that point, identifies a fold. If the wanted solution is one of that pair, it is absent on the ghost's side, at least locally and for this active space and symmetry.

The last diagnosis needs the path, not just the point. An inflection of least slope can occur without a fold on the path. For example, $E=y+y^3$ has slope $1+3y^2$, which is least at $y=0$ but not zero, and a change of geometry that only multiplies the cubic term by a positive factor never brings it to zero. A ghost alone therefore does not prove that a solution has vanished.
